# Self-Scattering Monte Carlo and Negative Differential Mobility in a Two-Valley GaAs Model: a program that tests the result

```python
# RESULT UNDER TEST
# Trial collisions at constant rate gamma, accepted with probability
# lambda/gamma, give the exact free-flight law lambda*exp(-int lambda dt)
# whenever gamma >= lambda. An ensemble Monte Carlo built on this gives a
# velocity-field curve with negative differential mobility in a two-valley
# GaAs-like model (valley 0: Gamma, valley 1: four equivalent L valleys).
# SYMBOLS: energy = kinetic energy in a valley, kz = wave vector along the
# force, kp2 = squared transverse wave vector, kT = lattice thermal energy.
# Internal units are atomic; printed numbers use eV, angstrom and fs.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid

HA = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
FS = sc.physical_constants["atomic unit of time"][0] * 1e15
SPEED = BOHR / FS                      # atomic velocity in angstrom/fs
FORCE = BOHR / HA                      # V/angstrom to atomic force

# Rounded model inputs, in eV, angstrom, fs and electron masses
MASS = np.array([0.067, 0.35])
GAP_EV, LO_EV, IV_EV = 0.30, 0.035, 0.030
EPS_INF, EPS_0 = 10.9, 12.9
AC_EV, STIFF, SOUND, DIV = 7.0, 0.9, 0.052, 10.0
BIN_EV = 0.00025                       # divides all energy shifts exactly
RUNG_EV = 0.005                        # also divides all energy shifts
KT_EV = sc.k * 300.0 / sc.e

GAP, W_LO, W_IV, BIN = (x / HA for x in (GAP_EV, LO_EV, IV_EV, BIN_EV))
KT = KT_EV / HA
KAPPA = 1 / EPS_INF - 1 / EPS_0
D_AC = AC_EV / HA
C_EL = STIFF / HA * BOHR**3
RHO = C_EL / (SOUND / SPEED)**2
D_IV = DIV / HA * BOHR

# Processes: 0 acoustic; 1,2 polar absorption, emission;
# 3,4 Gamma-L absorption, emission; 5,6 L-L' absorption, emission
SHIFT = np.array([
    [0, W_LO, -W_LO, -GAP + W_IV, -GAP - W_IV, W_IV, -W_IV],
    [0, W_LO, -W_LO, GAP + W_IV, GAP - W_IV, W_IV, -W_IV]])
PHONON_LOSS = np.array([0, -W_LO, W_LO, -W_IV, W_IV, -W_IV, W_IV])


def bose(w, kT):
    return 1 / np.expm1(w / kT)


def rates(energy, valley, kT, intervalley=1.0):
    """Closed-form rates of the seven processes, stacked on axis 0."""
    energy = np.asarray(energy, dtype=float)
    m = MASS[valley]
    k = np.sqrt(2 * m * energy)
    n_lo, n_iv = bose(W_LO, kT), bose(W_IV, kT)

    def polar(e_final, occupation):
        kf = np.sqrt(2 * m * np.maximum(e_final, 0))
        log = np.log((k + kf) / np.abs(k - kf))
        return m * W_LO * KAPPA / k * log * occupation

    def deform(e_final, m_final, copies, occupation):
        kf = np.sqrt(2 * m_final * np.maximum(e_final, 0))
        strength = intervalley * copies * D_IV**2 / (2 * np.pi * RHO * W_IV)
        return strength * m_final * kf * occupation

    other = MASS[1 - valley]
    copies = 4 if valley == 0 else 1
    same = 0 if valley == 0 else 3
    s = SHIFT[valley]
    return np.stack([
        D_AC**2 * kT * m * k / (np.pi * C_EL),
        polar(energy + s[1], n_lo), polar(energy + s[2], n_lo + 1),
        deform(energy + s[3], other, copies, n_iv),
        deform(energy + s[4], other, copies, n_iv + 1),
        deform(energy + s[5], m, same, n_iv),
        deform(energy + s[6], m, same, n_iv + 1)])


def mean_cos(e, ef):
    """Mean cosine of the polar scattering angle."""
    a, b = np.sqrt(e), np.sqrt(ef)
    return (e + ef) / (2 * a * b) - 1 / np.log((a + b) / np.abs(a - b))


def golden_rule(coupling, k, m_final, e_final):
    """Golden rule by quadrature; narrow Gaussian in place of the delta."""
    c, w = np.polynomial.legendre.leggauss(400)
    kf = np.sqrt(2 * m_final * e_final) * np.linspace(0.95, 1.05, 2001)
    width = 0.01 * e_final
    x = (kf**2 / (2 * m_final) - e_final) / width
    delta = np.exp(-x**2 / 2) / (width * np.sqrt(2 * np.pi))
    q2 = k**2 + kf[:, None]**2 - 2 * k * kf[:, None] * c
    angular = (coupling(q2, c) * np.ones_like(q2)) @ w
    integral = np.sum(kf**2 * delta * angular) * (kf[1] - kf[0])
    return 2 * np.pi * 2 * np.pi / (2 * np.pi)**3 * integral


def relaxation(kT, cap_ev, start):
    """Zero-field master equation on an energy ladder, started thermal in
    one valley. L population = sum(coef * exp(-decay * time_in_fs))."""
    n = int(round(cap_ev / RUNG_EV))
    rung = RUNG_EV / HA
    e = (np.arange(n) + 0.5) * rung
    gen = np.zeros((2 * n, 2 * n))
    for v in (0, 1):
        table = rates(e, v, kT)
        for p in range(1, 7):
            to_valley = 1 - v if p in (3, 4) else v
            to = np.arange(n) + int(round(SHIFT[v, p] / rung))
            ok = np.flatnonzero((to >= 0) & (to < n))
            a, b = ok + v * n, to[ok] + to_valley * n
            gen[b, a] += table[p][ok]
            gen[a, a] -= table[p][ok]
    weight = np.concatenate([
        MASS[0]**1.5 * np.sqrt(e) * np.exp(-e / kT),
        4 * MASS[1]**1.5 * np.sqrt(e) * np.exp(-(e + GAP) / kT)])
    root = np.sqrt(weight)
    sym = gen * root[None, :] / root[:, None]
    # Symmetry is detailed balance of the closed-form rates
    assert np.abs(sym - sym.T).max() < 1e-9 * np.abs(sym).max()
    value, vector = np.linalg.eigh((sym + sym.T) / 2)
    block = slice(start * n, (start + 1) * n)
    initial = np.zeros(2 * n)
    initial[block] = weight[block] / weight[block].sum()
    coef = (vector.T @ (initial / root)) * (root[n:] @ vector[n:])
    return coef, np.maximum(-value / FS, 1e-10)


def scatter(kz, energy, valley, process, rng):
    """Final state after a real collision."""
    new_valley = np.where((process == 3) | (process == 4), 1 - valley, valley)
    new_energy = np.maximum(energy + SHIFT[valley, process], 1e-10)
    k = np.sqrt(2 * MASS[valley] * energy)
    kf = np.sqrt(2 * MASS[new_valley] * new_energy)
    u = rng.random(kz.size)
    cos_t = 2 * u - 1
    p = np.flatnonzero((process == 1) | (process == 2))
    a, b = k[p], kf[p]
    q2 = (a - b)**2 * ((a + b) / np.abs(a - b))**(2 * u[p])
    cos_t[p] = np.clip((a * a + b * b - q2) / (2 * a * b), -1, 1)
    mu = np.clip(kz / k, -1, 1)
    side = np.sqrt((1 - cos_t**2) * (1 - mu**2))
    turn = np.cos(2 * np.pi * rng.random(kz.size))
    new_kz = kf * (cos_t * mu + side * turn)
    new_kp2 = np.maximum(kf**2 - new_kz**2, 0)
    return new_kz, new_kp2, new_valley, new_energy


def ensemble(field, kT, cap_ev, end_fs, skip_fs, rng, scale=1.0, inter=1.0):
    """Synchronous ensemble; returns time averages for each particle."""
    force = np.asarray(field) * FORCE
    n = force.size
    n_bin = int(round(cap_ev / BIN_EV))
    mid = (np.arange(n_bin) + 0.5) * BIN
    table = np.hstack([rates(mid, v, kT, inter) for v in (0, 1)])
    cum = np.cumsum(table, axis=0).T.copy()
    total = cum[:, -1].copy()
    loss = PHONON_LOSS @ table
    gamma = scale * total.max()
    dt = 2 / gamma
    steps = int(np.ceil(end_fs / FS / dt))
    half_inv = 1 / (2 * MASS)
    sigma = np.sqrt(MASS[0] * kT)
    kz = sigma * rng.standard_normal(n)
    kp2 = 2 * sigma**2 * rng.standard_exponential(n)
    valley = np.zeros(n, dtype=np.int64)
    event = rng.standard_exponential(n) / gamma
    last = np.zeros(n)
    sums = np.zeros((5, n))
    samples = trials = real = 0
    top = 0.0
    for step in range(steps):
        last[:] = 0
        act = np.flatnonzero(event < dt)
        while act.size:
            when = event[act]
            z = kz[act] + force[act] * (when - last[act])
            v = valley[act]
            energy = (z * z + kp2[act]) * half_inv[v]
            top = max(top, energy.max())
            assert top < n_bin * BIN, "carrier left the energy window"
            row = (energy / BIN).astype(np.int64) + v * n_bin
            pick = gamma * rng.random(act.size)
            hit = np.flatnonzero(pick < total[row])
            kz[act] = z
            last[act] = when
            when = when + rng.standard_exponential(act.size) / gamma
            event[act] = when
            trials += act.size
            real += hit.size
            if hit.size:
                who = act[hit]
                process = (pick[hit, None] >= cum[row[hit]]).sum(axis=1)
                new = scatter(z[hit], energy[hit], v[hit], process, rng)
                kz[who], kp2[who], valley[who] = new[:3]
                top = max(top, new[3].max())
            act = act[when < dt]
        kz += force * (dt - last)
        event -= dt
        if (step + 1) * dt * FS > skip_fs:
            energy = (kz * kz + kp2) * half_inv[valley]
            top = max(top, energy.max())
            assert top < n_bin * BIN, "carrier left the energy window"
            row = (energy / BIN).astype(np.int64) + valley * n_bin
            speed = kz / MASS[valley]
            sums += np.stack([speed, valley, energy, loss[row],
                              speed * valley])
            samples += 1
    sums /= samples
    return dict(v=sums[0] * SPEED, in_l=sums[1], energy=sums[2] * HA,
                loss=sums[3] * HA / FS, v_l=sums[4] * SPEED,
                gamma=gamma / FS, top=top * HA, real=real / trials)


def stat(x):
    return x.mean(), x.std(ddof=1) / np.sqrt(x.size)


def low_field_mobility(kT):
    """Linearized Boltzmann equation on ladders of LO-phonon spacing."""
    n_sub, n_rung = int(round(LO_EV / BIN_EV)), 25
    e = ((np.arange(n_sub * n_rung) + 0.5) * BIN).reshape(n_rung, n_sub).T
    table = rates(e, 0, kT)
    speed = np.sqrt(2 * e / MASS[0])
    i = np.arange(n_rung)
    matrix = np.zeros((n_sub, n_rung, n_rung))
    matrix[:, i, i] = table.sum(axis=0)
    up, down = e[:, :-1], e[:, 1:]
    matrix[:, i[:-1], i[1:]] = -table[1][:, :-1] * mean_cos(up, up + W_LO)
    matrix[:, i[1:], i[:-1]] = -table[2][:, 1:] * mean_cos(down, down - W_LO)
    g = np.linalg.solve(matrix, (speed / kT)[..., None])[..., 0]
    weight = np.sqrt(e) * np.exp(-e / kT)
    return np.sum(speed * g * weight) / (3 * weight.sum()) * SPEED * FORCE


rng = np.random.default_rng(20)
print(f"masses Gamma, L: {MASS[0]} {MASS[1]} m_e; L offset {GAP_EV} eV")
print(f"phonons: LO {LO_EV} eV, intervalley {IV_EV} eV; kT {KT_EV:.5f} eV")
print(f"dielectric constants: high-freq. {EPS_INF}, static {EPS_0}")
print(f"acoustic potential {AC_EV} eV, stiffness {STIFF} eV/A^3")
print(f"sound speed {SOUND} A/fs, intervalley coupling {DIV} eV/A")

# Closed rates against the golden rule
e1, e2 = 0.10 / HA, 0.45 / HA
k1, k2 = np.sqrt(2 * MASS[0] * e1), np.sqrt(2 * MASS[0] * e2)
fro = 2 * np.pi * W_LO * KAPPA * (bose(W_LO, KT) + 1)
def_iv = 4 * D_IV**2 / (2 * RHO * W_IV) * (bose(W_IV, KT) + 1)
q_pol = golden_rule(lambda q2, c: fro / q2, k1, MASS[0], e1 - W_LO)
q_cos = golden_rule(lambda q2, c: fro * c / q2, k1, MASS[0], e1 - W_LO)
q_ac = golden_rule(lambda q2, c: D_AC**2 * KT / C_EL, k1, MASS[0], e1)
q_iv = golden_rule(lambda q2, c: def_iv, k2, MASS[1], e2 - GAP - W_IV)
r1, r2 = rates(e1, 0, KT), rates(e2, 0, KT)
# 1e-3 covers the finite width of the Gaussian
for quad_value, closed in ((q_pol, r1[2]), (q_ac, r1[0]), (q_iv, r2[4]),
                           (q_cos / q_pol, mean_cos(e1, e1 - W_LO))):
    assert abs(quad_value / closed - 1) < 1e-3
print("rates in 1/fs, closed form | golden-rule quadrature:")
print(f" polar emission at 0.10 eV: {r1[2]/FS:.6f} | {q_pol/FS:.6f}")
print(f" acoustic at 0.10 eV: {r1[0]/FS:.6f} | {q_ac/FS:.6f}")
print(f" Gamma-L emission at 0.45 eV: {r2[4]/FS:.6f} | {q_iv/FS:.6f}")
print(f" mean polar cosine: {mean_cos(e1, e1-W_LO):.5f} | {q_cos/q_pol:.5f}")

# Free-flight law for a carrier accelerated through the thresholds
flight_field, start_ev = 1e-4, 0.02
k_start = np.sqrt(2 * MASS[0] * start_ev / HA)


def flight_rate(t_fs):
    k = k_start + flight_field * FORCE * t_fs / FS
    return rates(k**2 / (2 * MASS[0]), 0, KT).sum(axis=0) / FS


def sample_flights(gamma, n):
    t, alive = np.zeros(n), np.arange(n)
    while alive.size:
        t[alive] += rng.standard_exponential(alive.size) / gamma
        reject = gamma * rng.random(alive.size) >= flight_rate(t[alive])
        alive = alive[reject]
    return np.sort(t)


t = np.linspace(0, 700, 7001)
lam = flight_rate(t)
gamma_f = lam.max()
survival = np.exp(-cumulative_trapezoid(lam, t, initial=0))
short = slice(0, 3001)
term = np.ones(3001)
series = term.copy()
for _ in range(90):
    term = cumulative_trapezoid((gamma_f - lam[short]) * term, t[short],
                                initial=0)
    series += term
series *= np.exp(-gamma_f * t[short])
series_error = np.max(np.abs(series - survival[short]))
assert series_error < 1e-3             # trapezoid error of nested integrals
n_flight = 40000


def distance(sample):
    cdf = 1 - np.interp(sample, t, survival)
    rank = np.arange(n_flight) / n_flight
    return max(np.max(cdf - rank), np.max(rank + 1 / n_flight - cdf))


good = sample_flights(gamma_f, n_flight)
d_good = distance(good)
d_bad = distance(sample_flights(0.05 * gamma_f, n_flight))
assert d_good < 2.3 / np.sqrt(n_flight)
assert d_bad > 10 / np.sqrt(n_flight)
mean_quad = cumulative_trapezoid(survival, t)[-1]
print(f"flight test: field {flight_field:.1e} V/A, start {start_ev} eV")
print(f" rate at 0, 100, 500 fs: {lam[0]:.5f} {lam[1000]:.5f} "
      f"{lam[5000]:.5f} 1/fs")
print(f" gamma {gamma_f:.5f} 1/fs; flights sampled {n_flight}")
print(f" survival at 100 fs: law {survival[1000]:.5f}, "
      f"series {series[1000]:.5f}, sampled {np.mean(good > 100):.5f}")
print(f" mean flight: law {mean_quad:.2f} fs, sampled {good.mean():.2f} fs")
print(f" largest series error to 300 fs: {series_error:.1e}")
print(f" largest CDF gap: valid gamma {d_good:.4f}, "
      f"gamma 20 times too low {d_bad:.4f}")

# Hot lattice, every carrier started in Gamma: first the unfinished
# relaxation, then equilibrium after a run-in set by the master equation
hot_ev = 0.06
coef, decay = relaxation(hot_ev / HA, 1.5, 0)
t1, t2 = 2000.0, 5000.0
window = (np.exp(-decay * t1) - np.exp(-decay * t2)) / (decay * (t2 - t1))
f_master = coef @ window
early = ensemble(np.zeros(1500), hot_ev / HA, 1.5, t2, t1, rng)
f_early, s_early = stat(early["in_l"])
# 1 percent allows for the 5 meV energy ladder
assert abs(f_early - f_master) < 4.5 * s_early + 0.01 * f_master
times = np.arange(0, 40001, 100.0)
l_time = np.exp(-np.outer(times, decay)) @ coef
settled = np.abs(l_time / coef[-1] - 1) < 0.01
assert settled.any()
run_in = times[np.argmax(settled)]
hot = ensemble(np.zeros(1500), hot_ev / HA, 1.5, run_in + 5000, run_in, rng)
ratio = 4 * (MASS[1] / MASS[0])**1.5 * np.exp(-GAP_EV / hot_ev)
f_hot, s_f = stat(hot["in_l"])
e_hot, s_e = stat(hot["energy"])
print(f"hot lattice, kT = {hot_ev} eV, all carriers start in Gamma:")
print(f" L fraction, 2000-5000 fs: ensemble {f_early:.4f} +- "
      f"{s_early:.4f}, master equation {f_master:.4f}")
print(f" time to come within 1 percent of equilibrium: {run_in:.0f} fs")
print(f" then L fraction {f_hot:.4f} +- {s_f:.4f}, "
      f"Boltzmann {ratio/(1+ratio):.4f}")
print(f" kinetic energy {e_hot:.5f} +- {s_e:.5f} eV, "
      f"Boltzmann {1.5*hot_ev:.5f} eV")
assert abs(f_hot - ratio / (1 + ratio)) < 4.5 * s_f
assert abs(e_hot - 1.5 * hot_ev) < 4.5 * s_e
coef, decay = relaxation(KT, 0.9, 1)
l_time = np.exp(-np.outer(times, decay)) @ coef
fall = times[np.argmax(l_time < np.exp(-1))]
print(f"300 K, no field: L population falls to 1/e in {fall:.0f} fs")

# Velocity-field curve; extra carriers at the lowest field
fields = np.array([0.5, 2, 2.5, 3, 3.5, 4, 5, 7, 10]) * 1e-5
counts = np.array([4200] + [1400] * 8)
end_fs, skip_fs = 17000, 8000
label = np.repeat(np.arange(fields.size), counts)
run = ensemble(fields[label], KT, 0.9, end_fs, skip_fs, rng)
v, s, frac, power, lost = (np.zeros(fields.size) for _ in range(5))
v_gam, v_ell = np.zeros(fields.size), np.zeros(fields.size)
for j, f in enumerate(fields):
    pick = label == j
    v[j], s[j] = stat(run["v"][pick])
    frac[j] = run["in_l"][pick].mean()
    power[j], lost[j] = f * v[j], run["loss"][pick].mean()
    part_l = run["v_l"][pick].mean()
    v_ell[j] = part_l / frac[j] if frac[j] > 0 else 0.0
    v_gam[j] = (v[j] - part_l) / (1 - frac[j])
print(f"300 K run: gamma {run['gamma']:.4f} 1/fs, window 0.9 eV, "
      f"top energy {run['top']:.3f} eV")
print(f" real share of trial collisions {run['real']:.4f}")
print(f" carriers per field {counts[1]} (lowest field {counts[0]})")
print(f" run {end_fs} fs, first {skip_fs} fs discarded")
print("field (1e-5 V/A = 1 kV/cm), velocity, error (A/fs), L fraction:")
for j, f in enumerate(fields):
    print(f" {f*1e5:5.1f}  {v[j]:.3f}  {s[j]:.3f}  {frac[j]:.4f}")
for j, f in enumerate(fields):
    pick = label == j
    gap, s_gap = stat(f * run["v"][pick] - run["loss"][pick])
    # 1 percent allows for the remainder of the initial transient
    assert abs(gap) < 4.5 * s_gap + 0.01 * power[j]

# Low-field limit from the linearized Boltzmann equation
mobility = low_field_mobility(KT)
print(f"linearized Boltzmann mobility {mobility:.0f} A^2/(V fs) "
      f"= {mobility*0.1:.0f} cm^2/(V s)")
print(f" its velocity at the lowest field {mobility*fields[0]:.3f} A/fs")
# 5 percent allows for carrier heating at the finite lowest field
assert abs(v[0] - mobility * fields[0]) < 4 * s[0] + 0.05 * v[0]

# Negative differential mobility and its cause
p = int(np.argmax(v))
near = [f"{fields[j]*1e5:.1f}" for j in range(fields.size)
        if v[p] - v[j] <= 2 * np.hypot(s[p], s[j])]
slope = (v[-1] - v[6]) / (fields[-1] - fields[6])
print(f"grid maximum: {fields[p]:.2e} V/A = {fields[p]*1e5:.1f} kV/cm, "
      f"{v[p]:.3f} A/fs = {v[p]*1e7:.2e} cm/s")
print(f" fields within 2 errors of maximum: {', '.join(near)} kV/cm")
print(f" mean differential mobility 5 to 10 kV/cm: {slope:.0f} A^2/(V fs)")
print(f" power in, phonon loss at maximum: {power[p]:.3e}, "
      f"{lost[p]:.3e} eV/fs")
assert 2.4e-5 < fields[p] < 5.1e-5
assert v[p] - v[-1] > 6 * np.hypot(s[p], s[-1])
assert v[6] - v[-1] > 5 * np.hypot(s[6], s[-1])
f_bar = (frac[p] + frac[-1]) / 2
contrast = (v_gam[p] - v_ell[p] + v_gam[-1] - v_ell[-1]) / 2
transfer = -(frac[-1] - frac[p]) * contrast
in_gamma = (1 - f_bar) * (v_gam[-1] - v_gam[p])
in_ell = f_bar * (v_ell[-1] - v_ell[p])
print(f" Gamma, L velocity at maximum: {v_gam[p]:.3f}, {v_ell[p]:.3f} A/fs")
print(f" Gamma, L velocity at 10 kV/cm: {v_gam[-1]:.3f}, "
      f"{v_ell[-1]:.3f} A/fs")
print(f" change from maximum to 10 kV/cm: {v[-1]-v[p]:.3f} A/fs")
print(f" parts: transfer {transfer:.3f}, Gamma {in_gamma:.3f}, "
      f"L {in_ell:.3f} A/fs")
assert transfer < 0.5 * (v[-1] - v[p])

# Control without intervalley coupling (transient, not a steady state)
off = ensemble(np.repeat([5e-5, 1e-4], 600), KT, 10.0, 2000, 1000, rng,
               inter=0.0)
off5, off10 = off["v"][:600].mean(), off["v"][600:].mean()
print(f"no intervalley coupling, mean over 1000-2000 fs: "
      f"5 kV/cm {off5:.2f}, 10 kV/cm {off10:.2f} A/fs")
assert off10 > off5 > v[6]

# The physics must not depend on the self-scattering rate
twice = ensemble(np.full(1400, 5e-5), KT, 0.9, end_fs, skip_fs, rng,
                 scale=2.0)
v2, s2 = stat(twice["v"])
print(f"5 kV/cm with gamma doubled: {v2:.3f} +- {s2:.3f} A/fs, "
      f"real share {twice['real']:.4f}")
assert abs(v2 - v[6]) < 4.5 * np.hypot(s2, s[6])
print("done: every assertion held")
```

Running it gives:

```
masses Gamma, L: 0.067 0.35 m_e; L offset 0.3 eV
phonons: LO 0.035 eV, intervalley 0.03 eV; kT 0.02585 eV
dielectric constants: high-freq. 10.9, static 12.9
acoustic potential 7.0 eV, stiffness 0.9 eV/A^3
sound speed 0.052 A/fs, intervalley coupling 10.0 eV/A
rates in 1/fs, closed form | golden-rule quadrature:
 polar emission at 0.10 eV: 0.006872 | 0.006873
 acoustic at 0.10 eV: 0.000251 | 0.000251
 Gamma-L emission at 0.45 eV: 0.029473 | 0.029473
 mean polar cosine: 0.57532 | 0.57536
flight test: field 1.0e-04 V/A, start 0.02 eV
 rate at 0, 100, 500 fs: 0.00259 0.00874 0.05668 1/fs
 gamma 0.09140 1/fs; flights sampled 40000
 survival at 100 fs: law 0.58273, series 0.58276, sampled 0.58610
 mean flight: law 143.36 fs, sampled 143.71 fs
 largest series error to 300 fs: 3.0e-05
 largest CDF gap: valid gamma 0.0046, gamma 20 times too low 0.2039
hot lattice, kT = 0.06 eV, all carriers start in Gamma:
 L fraction, 2000-5000 fs: ensemble 0.1266 +- 0.0073, master equation 0.1212
 time to come within 1 percent of equilibrium: 28100 fs
 then L fraction 0.2461 +- 0.0092, Boltzmann 0.2435
 kinetic energy 0.09021 +- 0.00068 eV, Boltzmann 0.09000 eV
300 K, no field: L population falls to 1/e in 2700 fs
300 K run: gamma 0.1040 1/fs, window 0.9 eV, top energy 0.684 eV
 real share of trial collisions 0.0946
 carriers per field 1400 (lowest field 4200)
 run 17000 fs, first 8000 fs discarded
field (1e-5 V/A = 1 kV/cm), velocity, error (A/fs), L fraction:
   0.5  0.415  0.011  0.0004
   2.0  1.432  0.018  0.0190
   2.5  1.643  0.018  0.0446
   3.0  1.757  0.019  0.1049
   3.5  1.798  0.020  0.2001
   4.0  1.709  0.019  0.2660
   5.0  1.467  0.018  0.4060
   7.0  1.078  0.013  0.5910
  10.0  0.843  0.009  0.7032
linearized Boltzmann mobility 88177 A^2/(V fs) = 8818 cm^2/(V s)
 its velocity at the lowest field 0.441 A/fs
grid maximum: 3.50e-05 V/A = 3.5 kV/cm, 1.798 A/fs = 1.80e+07 cm/s
 fields within 2 errors of maximum: 3.0, 3.5 kV/cm
 mean differential mobility 5 to 10 kV/cm: -12484 A^2/(V fs)
 power in, phonon loss at maximum: 6.294e-05, 6.274e-05 eV/fs
 Gamma, L velocity at maximum: 2.229, 0.078 A/fs
 Gamma, L velocity at 10 kV/cm: 2.335, 0.213 A/fs
 change from maximum to 10 kV/cm: -0.956 A/fs
 parts: transfer -1.075, Gamma 0.058, L 0.061 A/fs
no intervalley coupling, mean over 1000-2000 fs: 5 kV/cm 3.72, 10 kV/cm 11.36 A/fs
5 kV/cm with gamma doubled: 1.441 +- 0.018 A/fs, real share 0.0669
done: every assertion held
```
